# Ideal Wurtzite Is Still Polar: Electronic Polarisation at u = 3/8

Calculating the interface charge between wurtzite and another crystal from their bulk polarisations needs a reference structure whose polarisation is known. The decision is whether a wurtzite cell with ideal $c/a=\sqrt{8/3}$ and $u=3/8$ can serve as the zero. If it could, all spontaneous polarisation would come from departures from ideal geometry. It cannot: the ideal cell is still polar, and a simple model crystal gives it a non-zero polarisation.

## The argument that fails

Let $+z$ be $[0001]$, pointing from a cation to the anion directly above it, at height $uc$. The bond length is $d$. In ideal geometry $c=8d/3$ and $a=d\sqrt{8/3}$.

Seen from an anion, one cation lies at height $-d$. Three lie at height $+c/8=d/3$, arranged symmetrically around the axis. The bond vectors sum to

$$-d+3\left(\frac d3\right)=0 .$$

Four equal point charges at these corners therefore have no dipole about the anion. This is a statement about one tetrahedron. The electrons respond to the whole crystal, in which the axial bond and the three basal bonds are not related by symmetry.

## Polarisation in terms of electron centres

Assume a spin-paired insulator in zero macroscopic field, described by independent electrons. Each ion pair has a cation core of charge $+3e$, an anion core of charge $+5e$, and eight valence electrons in four Wannier orbitals with centres $z_n$. Define the electronic shift

$$D=\sum_{n=1}^{4}(z_n-z_a),\qquad\text{so}\qquad \sum_n z_n=D+4z_a .$$

With $z_a-z_c=uc$, the dipole per pair is

$$p=e\left[3z_c+5z_a-2(D+4z_a)\right]=e\left[3(z_c-z_a)-2D\right]=-e(3uc+2D).$$

The volume per pair is $Ac/2$, where $A$ is the in-plane cell area. Dividing by it gives the formal polarisation

$$\frac{P_fA}{e}=-6u-\frac{4D}{c}.$$

Assigning a charge to an equivalent lattice position changes this number by an integer, so $P_f$ is defined modulo $e/A$ and differences need a named reference. I take zincblende with the same bond length, stacked along $[111]$. It has the same layer heights, hence the same ionic term, $-6\times3/8$.

In zincblende $D=0$. Tetrahedral symmetry restricts the summed shift to a discrete set of values, because it must be invariant up to lattice vectors. When the orbitals sit on the anions the shift is zero. If hopping is then turned on without closing the gap or breaking the symmetry, the shift varies continuously and cannot jump to another allowed value. Subtracting the two formal polarisations gives

$$\boxed{\frac{PA}{e}=-6\left(u-\frac38\right)-\frac{4D}{c}}$$

At $u=3/8$ the ionic term vanishes and the electronic term remains.

## The counter-example

Each atom carries one $s$ and three $p$ orbitals. The levels $(s,p)$ are $(1,8)$ eV on the cation and $(-12,0)$ eV on the anion. Hopping joins nearest neighbours. For a unit vector $\mathbf n$ from cation to anion, with the cation orbital written first,

$$t_{ss}=-1.5,\quad t_{s,i}=3n_i,\quad t_{i,s}=-3n_i,\quad t_{ij}=4.5\,n_in_j-1.2(\delta_{ij}-n_in_j)$$

in eV, all multiplied by $e^{-3(r/d-1)}$ at bond length $r$. The position operator is diagonal: each orbital counts as charge at its own atom.

This crystal must be insulating. Let $\mathsf A$ and $\mathsf C$ be the anion and cation level matrices, $T$ the hopping between them, and $(\alpha,\gamma)$ an eigenvector with energy $0<E<1$ eV. Then

$$(\mathsf A-E)\alpha=-T\gamma,\qquad(\mathsf C-E)\gamma=-T^\dagger\alpha .$$

Multiplying by $\alpha^\dagger$ and $\gamma^\dagger$ gives two real numbers that are complex conjugates of each other, hence equal. The first is negative unless $\alpha=0$, and the second is positive unless $\gamma=0$. Both vectors must vanish, so no such state exists. The gap stays open as hopping is turned on, with four occupied bands per pair, as the zincblende argument required.

The electron centres follow from a Berry phase. For cell-periodic occupied states $u_{nk}$ at neighbouring wavevectors separated by $b$ along $z$,

$$\det\langle u_{mk}|u_{n,k+b}\rangle\simeq\exp\left(-ib\sum_n\bar z_n(k)\right),\qquad \bar z_n(k)=i\langle u_{nk}|\partial_ku_{nk}\rangle .$$

Averaging $\bar z_n$ over a closed line in $k$ gives the Wannier centre. Adding the phases along the line, dividing by minus its length $2\pi/c$, and averaging over in-plane wavevectors therefore gives the summed centres of a cell. Subtracting the anion positions and dividing by the two pairs per cell gives $D$, on the branch connected to zero hopping.

For $d=0.195$ nm, $c=0.520$ nm and $A=0.08781$ nm², the result is $D=5.98\times10^{-5}$ nm. Hence

$$\frac{PA}{e}=-\frac{4(5.98\times10^{-5})}{0.520}=-4.60\times10^{-4}.$$

Since $e/A=182.45$ μC/cm²,

$$P=-4.60\times10^{-4}\times182.45=-0.084\ \mu\mathrm{C/cm^2},$$

or $5.2\times10^{11}$ elementary charges per cm². Zincblende, treated in the same way, gives $PA/e=7\times10^{-7}$ instead of zero, about 0.14% of the wurtzite value. This residue comes from the finite spacing along the $k$ lines and indicates the numerical error of the wurtzite result, so the last digit of $D$ is uncertain. With the spacing error removed, $D=5.986\times10^{-5}$ nm and $PA/e=-4.604\times10^{-4}$, which leaves $P$ unchanged at the digits shown.

The positive $D$ means that electrons move towards the three basal cations. The bond energies also show the inequivalence: $-10.443$ eV for the axial bond and $-10.457$ eV for a basal bond of the same length. In zincblende both are $-10.455$ eV.

## The same number as a charge

Bound charge density is $-\nabla\cdot\mathbf P$. Integrating it across an interface, with $+z$ running from wurtzite to zincblende, gives

$$\sigma=P_{wz}-P_{zb}.$$

This charge can be counted without any Berry phase. A periodic stack of 16 wurtzite and 15 zincblende bilayers was solved, and its atomic charges were added across one interface with a smooth window. On a $4\times4$ in-plane mesh the count is $-5.529\times10^{-4}\,e$ per area $A$. The Berry-phase value for wurtzite minus that for zincblende, both on the same in-plane mesh, is also $-5.529\times10^{-4}$. The subtraction matters here, because a coarse mesh does not respect the full tetrahedral symmetry and leaves zincblende with a non-zero value.

This differs from $-4.60\times10^{-4}$ because the mesh is coarse. The comparison remains valid, since each in-plane wavevector defines a separate one-dimensional problem that obeys the same relation. With $u=0.377$ in the wurtzite part, both methods give $-1.283\times10^{-2}$, which also tests the ionic term.

## The general statement and its proof

**In wurtzite with ideal $c/a$ and $u=3/8$, symmetry allows a polarisation along $c$ relative to zincblende. The ionic contribution to this difference is zero; the electronic contribution is not required to vanish.**

It must be shown that ideal geometry adds no operation reversing $z$. Consider the anions around one cation. Those on its own in-plane site have heights $d,-5d/3,\ldots$ and squared lateral distances $0,8d^2/3,\ldots$. Those on the other site have heights $-d/3,7d/3,\ldots$ and squared lateral distances $8d^2/9,32d^2/9,\ldots$. The shortest distances are therefore

$$d\ (\text{four anions}),\qquad \frac53d\ (\text{one anion}),\qquad \sqrt{\frac{11}{3}}\,d\simeq1.91d .$$

The single anion at $5d/3$ lies straight below the cation, and this holds for every cation. A symmetry operation preserves species and distances, so it carries such a pair into another such pair. Both pair vectors are $-(5d/3)\hat{\mathbf z}$. The rotational part $R$ of every operation therefore obeys

$$R\hat{\mathbf z}=\hat{\mathbf z}.$$

A vector along $z$ survives all symmetries, which proves that it is allowed. An enumeration finds 12 point operations for ideal wurtzite, all preserving $z$. Zincblende has 24, and they leave no vector invariant.

Allowed does not mean necessarily non-zero. With zero hopping, $D=0$ and the ideal crystal has $P=0$. Parameters may also cancel accidentally. The counter-example shows that symmetry does not enforce the zero.

## Weak hopping: where the model's shift begins

Scale all hoppings by $\lambda$ and expand $D$ in closed walks along bonds. Wurtzite and zincblende differ by 60° twists about axial bonds. Consider walks that retrace their steps without going round a ring. The part of such walks beyond an axial bond acts on the end atom as a $4\times4$ matrix with threefold symmetry and vertical mirrors. This matrix may mix $s$ with $p_z$, but it treats $p_x$ and $p_y$ alike, so a twist leaves it unchanged. Retracing walks therefore contribute equally in both crystals and cancel from their difference.

The shortest rings have six bonds, so the difference starts no earlier than $\lambda^6$. Odd powers are absent because changing the sign of all anion orbitals reverses every hopping.

Between $\lambda=0.015$ and $0.03$ the computed power is 5.68, not 6. An eighth-order term could account for this. If it has relative size $r$ at the larger $\lambda$, it has size $r/4$ at the smaller, and

$$\frac{1+r}{1+r/4}=2^{5.68-6}\simeq0.80\quad\Rightarrow\quad r\simeq-0.25 .$$

This is an effective value for all higher orders together. Expanding $D$ order by order gives, at $\lambda=0.03$, terms of eighth, tenth and twelfth order equal to $-0.32$, $+0.08$ and $-0.02$ relative to the sixth. With these terms the expected power between the two points is 5.67, in agreement with the computed one.

## Moving the anion, and changing the reference

With $a$ and $c$ fixed, raising $u$ to 0.377 changes $P$ to $-2.33$ μC/cm². The ionic term alone supplies $-6(0.002)(182.45)=-2.19$ μC/cm². The polarisation vanishes at $u=0.374925$, where the bonds are slightly unequal. Equal bonds and zero polarisation are different conditions.

A layered structure with $u=1/2$ is another possible reference. A mirror plane through each anion layer makes $D=0$, so its value relative to zincblende is $-6(1/2-3/8)=-0.75$ in units of $e/A$. Relative to it, ideal wurtzite has $P=+136.75$ μC/cm². This large number is mostly the ionic difference between the two structures. The reference must be the same on both sides of any comparison.

## How far the model can be trusted

The following changes were made one at a time, at fixed ideal geometry:

- Hopping to unlike neighbours out to $1.95d$ adds $+0.087$ μC/cm², which nearly cancels the original value. This figure is itself a near-cancellation: the neighbour at $5d/3$ alone adds $-0.385$, and the shell at $1.91d$ then adds about $+0.47$.
- Intra-atomic $s$–$p$ dipoles of 0.08 nm (cation) and 0.04 nm (anion) add $+0.009$. Including the point-ion field of $-0.59$ V/nm as well makes the total change $+0.169$.
- Raising the anion $p_z$ level by 0.05 eV adds $+0.309$ and reverses the sign of $P$. The shift is applied to wurtzite only, since tetrahedral symmetry forbids it in the zincblende reference; imposed on zincblende along $[111]$ it would give almost the same $+0.310$.

The sign of the field's effect is unexpected: a field along $-z$ pushes electrons towards $+z$, which by itself would make $P$ more negative. The intra-atomic dipoles do respond in this way, changing $P$ by $-0.44$ μC/cm². But the $s$–$p$ mixing also alters how the orbitals spread over neighbouring atoms. This moves the Wannier centres, counted without the intra-atomic dipoles, towards $-z$ and adds $+0.60$ μC/cm², which outweighs the direct response. Because $P$ varies continuously with the $p_z$ level, it passes through zero at some splitting below 0.05 eV. That zero is accidental and disappears when the level is moved. The model thus establishes that a non-zero value can occur, but does not predict its size or sign for a material.

The bond length and the gap of 4.2 eV are roughly in the regime of gallium nitride, whose gap is about 3.4 eV. Real GaN has $u$ slightly above 3/8 and $c/a$ slightly below ideal. In the model, raising $u$ from 0.375 to 0.377 alone moves $P$ by $-2.24$ μC/cm², about 27 times the ideal-geometry value; the change in $c/a$ was not included. This ratio belongs to the model, whose ideal-geometry value is not predictive, and does not show that the ideal-geometry part is small in GaN. Self-consistent electronic screening and lattice vibrations are also absent.

For a short-circuited superlattice of equally thick wurtzite and zincblende layers, the fields are opposite. With equal permittivities, continuity of electric displacement gives

$$\epsilon_0\epsilon_rE_{wz}+P=-\epsilon_0\epsilon_rE_{wz}\quad\Rightarrow\quad E_{wz}=-\frac{P}{2\epsilon_0\epsilon_r}.$$

For $\epsilon_r=10$ the field is 0.047 MV/cm, or 0.024 V across 5 nm, far below the gap. Doped layers also contain carriers: $10^{18}$ ionised donors per cm³ in 5 nm supply $5\times10^{11}$ electrons per cm², comparable to the bound charge. Their screening is nevertheless only partial, because the Debye length at 300 K is 3.8 nm, close to the layer thickness, and the potential drop is below $k_BT/e=0.026$ V. For uniform donors, Boltzmann statistics and no band offsets, solving Poisson's equation lowers the drop by about 12%. For an electron mass of $0.2m_e$ this density is close to degeneracy, and Fermi–Dirac statistics give about 11%. These figures use the model's ideal-geometry $P$. At $u=0.377$ the model gives about 1.3 MV/cm, 0.66 V and $1.5\times10^{13}$ bound charges per cm², far more than the donors supply. The model also gives both stackings the same gap, whereas in real GaN the two gaps differ by much more than 0.024 eV, so band offsets cannot be neglected there. The remaining values are in the numerical output.

## Table of computed values

```
bond length 0.195 nm, a 0.3184 nm, c 0.5200 nm
c/a 1.6330, u 0.375, area A 0.08781 nm^2
cation levels s, p: 1.0 8.0 eV
anion levels s, p: -12.0 0.0 eV
hoppings ss, sp, pp-sigma, pp-pi: -1.5 3.0 4.5 -1.2 eV
hopping decay constant 3.0 (per relative bond stretch)
point operations: wurtzite 12, zincblende 24
invariant zz: wurtzite 1.000, zincblende 0.000
sum of bond vectors at anion, wurtzite: 2.8e-17 nm
unlike neighbours at 5/3 bond: wz 1, zb 0
band gap on mesh 4.229 eV; anion charge -1.0546 e
wurtzite bond energy: axial -10.44262, basal -10.45702 eV
zincblende bond energy: axial -10.45526, basal -10.45526 eV
Wannier shift D, ideal wurtzite 5.9770e-05 nm per pair
P*A/e ideal wurtzite -4.59769e-04, zincblende 6.6e-07
P ideal wurtzite -0.0839 uC/cm2
sheet density |P|/e 5.236e+11 cm^-2
mesh shift of P, 12x12 to 18x18: -1.2e-05 uC/cm2
polarisation quantum e/A 182.45 uC/cm2
P*A/e of layered u=1/2 structure -0.750000
P ideal relative to layered structure 136.75 uC/cm2
interface charge u=0.375, 4x4 mesh: Berry -5.52864e-04, counted -5.52856e-04 e per A
interface charge u=0.377, 4x4 mesh: Berry -1.28327e-02, counted -1.28327e-02 e per A
leading power of hopping in P: 5.679
P at u=0.377: -2.3251 uC/cm2
anion dynamical charge -3.071 e; P vanishes at u = 0.374925
point-ion field: cation -0.5936, anion -0.5936 V/nm
s-p dipole lengths: cation 0.08, anion 0.04 nm
change of P, farther hopping: 0.0870 uC/cm2
change of P, intra-atomic dipoles: 0.0092 uC/cm2
change of P, dipoles and point-ion field: 0.1685 uC/cm2
change of P, anion pz raised by 0.05 eV: 0.3088 uC/cm2
superlattice: relative permittivity 10, each layer 5 nm
superlattice field 0.0474 MV/cm, drop 0.0237 V per layer
```
